# Collapse of an isotropic Q branch: comments in the margin

**1. The claim, with its symbols.** A diatomic gas at temperature $T$ has an isotropic Raman Q branch whose lines are offset from the band origin by $-2\pi c\,\Delta B\,J(J+1)$. If collisions change $J$ fast enough, the branch becomes one Lorentzian, centred at

$$\bar\omega=-\sigma ,\qquad \sigma=\frac{\Delta B}{B}\,\frac{k_BT}{\hbar},$$

with half width at half maximum (HWHM)

$$\Gamma=\sigma^2\tau_E=\left(\frac{\Delta B}{B}\right)^2\left(\frac{k_BT}{\hbar}\right)^2\tau_E .$$

Frequencies and widths are angular; division by $2\pi c$ turns them into wavenumbers. $B$ and $\Delta B$ are wavenumbers, and $\tau_E$ is the correlation time of the rotational energy, defined in comment 6.

**2. Which rotational constant goes where.** Take rigid-rotor levels $hc[G_v+B_vJ(J+1)]$ for $v=0,1$, with no centrifugal distortion and no electron-spin structure. A Q line keeps $J$, so its frequency is

$$2\pi c\,[G_1-G_0-(B_0-B_1)J(J+1)].$$

Set $\Delta B=B_0-B_1>0$, and measure $\omega$ from the band origin $2\pi c(G_1-G_0)$. The molecules start in $v=0$, with $v=1$ taken as empty, so the thermal weights contain $B=B_0$:

$$p_J\propto(2J+1)\,e^{-E_J/k_BT},\qquad E_J=hcB\,J(J+1).$$

Since $2\pi c/(hc)=1/\hbar$, the offset is linear in the rotational energy:

$$\omega_J=-\frac{\Delta B}{B}\,\frac{E_J}{\hbar}.$$

This linearity will turn an energy correlation time into a line width.

**3. Where the mean and the variance come from.** Let $x=E_J/k_BT$ and $\beta=hcB/k_BT$. For a molecule restricted to odd $J$, assign to each $J$ the interval of $x$ from $\beta J(J-1)$ to $\beta(J+1)(J+2)$. The intervals for $J=1,3,5,\dots$ join without gaps and start at zero. Each contains its own $x=\beta J(J+1)$ and has length

$$\beta[(J+1)(J+2)-J(J-1)]=2\beta(2J+1),$$

which is proportional to the degeneracy. A thermal sum is therefore a Riemann sum, and for $\beta\to0$ it becomes an integral with the normalised density $e^{-x}$. Then

$$\langle x\rangle=1,\qquad \langle(x-1)^2\rangle=\int_0^\infty(x-1)^2e^{-x}dx=1 .$$

With $\omega_J=-\sigma x$, the mean offset is $-\sigma$ and the variance is $\sigma^2$. Mean and standard deviation have the same magnitude because the density is exponential.

**4. Why the coherence hops at population rates.** The isotropic part of the polarisability does not depend on orientation. Take its vibrational matrix element to be the same for all $J$. The light then prepares the vibrational coherence $|1\rangle\langle0|$ multiplied by the thermal rotational density matrix, which is a tensor of rank zero. An isotropic gas preserves this rank, and a rank-zero combination of $|JM\rangle\langle J'M'|$ requires $J=J'$.

Now add three premises on the collisions:

- They are short and uncorrelated, so they act as a Markov process.
- They act on the rotation in the same way for $v=0$ and $v=1$.
- They leave the vibrational phase alone until comment 10.

The collision operator then acts on the rotational factor and ignores the vibrational one. The coherence $\rho_J$, summed over $M$, moves between lines at the rates at which populations move between levels:

$$\dot\rho_J=-i\omega_J\rho_J+\sum_{J'}K_{JJ'}\rho_{J'},\qquad \rho_J(0)=p_J .$$

Here $K_{JJ'}$ is the rate from $J'$ to $J$, and $-K_{JJ}$ is the total rate out of $J$. Conservation of molecules and thermal equilibrium give

$$\mathbf 1^TK=0,\qquad Kp=0,$$

where $\mathbf 1$ is a column of ones. Detailed balance, $K_{JJ'}p_{J'}=K_{J'J}p_J$, is assumed as well. Doppler effects are left out.

**5. Removing the fast part without approximation.** Go to the frame rotating at $\bar\omega$. Let $D$ be the diagonal matrix of $\delta_J=\omega_J-\bar\omega$, so that $\mathbf 1^TDp=0$. The signal is governed by $C(t)=\mathbf 1^T\rho(t)$. Split

$$\rho=C\,p+r,\qquad \mathbf 1^Tr=0,\qquad r(0)=0 .$$

Summing $\dot\rho=(K-iD)\rho$ over $J$ removes $K$ and leaves

$$\dot C=-i\,\mathbf 1^TD\,r .$$

Applying $\Pi=1-p\mathbf 1^T$, which removes the thermal part, gives

$$\dot r=(K-i\Pi D)\,r-i\,C\,Dp .$$

With the Laplace transform $\hat C(s)=\int_0^\infty e^{-st}C(t)\,dt$, the second equation becomes $\hat r=-i\hat C\,(s-K+i\Pi D)^{-1}Dp$. Insertion in $s\hat C-1=-i\,\mathbf 1^TD\hat r$ yields

$$\hat C(s)=\frac1{s+M(s)},\qquad M(s)=\mathbf 1^TD\,(s-K+i\Pi D)^{-1}Dp .$$

The product of the two factors $-i$ is $-1$, and it is this sign that makes the coherence decay.

**6. Why the width is variance times correlation time.** Let $K=nL$, with number density $n$ and a fixed matrix $L$: this is the binary-collision premise. Take a finite set of levels, all connected by collisions. The null space of $L$ is then spanned by $p$, which does not sum to zero, so $L$ can be inverted on vectors that do. On those vectors put $R=(-K)^{-1}$, which is of order $1/n$. For bounded $s$,

$$M(s)=\mathbf 1^TDRDp-i\,\mathbf 1^TDR\,\Pi DRDp-s\,\mathbf 1^TDR^2Dp+O(n^{-3}).$$

The first term is a time integral, because $R=\int_0^\infty e^{Kt}dt$ on this space:

$$\mathbf 1^TDRDp=\int_0^\infty\mathbf 1^TDe^{Kt}Dp\,dt=\int_0^\infty\langle\delta(t)\delta(0)\rangle\,dt .$$

By comment 2, $\delta=-(\Delta B/B)(E-\langle E\rangle)/\hbar$. The minus sign drops out of the product, and the normalised correlation functions of $\delta$ and $E$ coincide. Define

$$\tau_E=\int_0^\infty\frac{\langle\Delta E(t)\,\Delta E(0)\rangle}{\langle\Delta E^2\rangle}\,dt,\qquad \Delta E=E-\langle E\rangle .$$

The first term is then $\sigma^2\tau_E$. The energy correlation need not decay as a single exponential; its area is what enters.

**7. Why one Lorentzian remains.** The pole $s_0=-M(s_0)$ near zero has size $1/n$. The term in $M$ proportional to $s$ is therefore of order $n^{-3}$ at the pole, and

$$s_0=-\sigma^2\tau_E+i\,\mathbf 1^TDR\,\Pi DRDp+O(n^{-3}).$$

The second term is imaginary, since all its matrices are real: it shifts the line by an amount of order $n^{-2}$ and leaves the width unchanged at that order. The residue is $1/[1+M'(s_0)]=1+O(n^{-2})$.

The other poles are decay rates of order $n$: detailed balance makes $L$ similar to a symmetric matrix, whose remaining eigenvalues are negative. First-order perturbation theory gives both $\mathbf 1$ and $p$ overlaps of order $1/n$ with these modes, so their weights are of order $n^{-2}$. In the limit of large $n$,

$$C(t)\to e^{-\sigma^2\tau_Et}.$$

**8. From the correlation function to a CARS width.** Let $\omega$ be the difference of pump and Stokes frequencies, measured from the band origin. For monochromatic, unsaturating beams the resonant susceptibility is

$$\chi(\omega)\propto i\int_0^\infty e^{i(\omega-\bar\omega)t}C(t)\,dt=\frac{i}{\Gamma-i(\omega-\bar\omega)} .$$

Spontaneous Raman scattering follows $\operatorname{Im}\chi$ and CARS without nonresonant background follows $|\chi|^2$:

$$\operatorname{Im}\chi\propto\frac{\Gamma}{(\omega-\bar\omega)^2+\Gamma^2},\qquad |\chi|^2\propto\frac1{(\omega-\bar\omega)^2+\Gamma^2}.$$

Both have HWHM $\Gamma$. For one pole, squaring the modulus does not alter the width.

**9. How fast is "fast"?** A solvable collision model answers this. Let each collision, at rate $1/\tau$, redraw $J$ from $p$, so that $K=(p\mathbf 1^T-1)/\tau$. Energy correlations decay as $e^{-t/\tau}$, hence $\tau_E=\tau$. The Laplace-transformed equation of motion reads $(s+1/\tau+iD)\hat\rho=p\,(1+\hat C/\tau)$. Dividing by the diagonal matrix and summing gives

$$\hat C=\frac{g}{1-g/\tau},\qquad g(s)=\sum_J\frac{p_J}{s+1/\tau+i\delta_J}.$$

The pole satisfies $g=\tau$. Put $u=s\tau$ and $\kappa=\sigma\tau$, and use $\delta=\sigma(1-x)$. The condition is

$$\left\langle\frac1{1+u+i\kappa(1-x)}\right\rangle=1 .$$

Expand it with $\langle(1-x)^2\rangle=1$, $\langle(1-x)^3\rangle=-2$ and $\langle(1-x)^4\rangle=9$. Through fourth order in $\kappa$, with $u$ starting at second order,

$$-u-\kappa^2+u^2+3u\kappa^2-2i\kappa^3+9\kappa^4=0 .$$

Solving order by order gives

$$u=-\kappa^2-2i\kappa^3+7\kappa^4+\dots$$

Since $C\propto e^{ut/\tau}$, the decay rate and the centre are

$$\Gamma=\sigma^2\tau\,(1-7\sigma^2\tau^2+\dots),\qquad \omega_{\rm centre}=-\sigma+2\sigma^3\tau^2+\dots$$

The condition is thus $7\sigma^2\tau^2\ll1$, which is stricter than $\sigma^2\tau^2\ll1$. The factor 7 comes from the long tail of the exponential distribution.

**10. Narrowing, and what ends it.** At fixed temperature $K=nL$ gives $\tau_E=\theta/n$ with constant $\theta$, so $\sigma^2\tau_E$ falls as $1/n$. Now let collisions also disturb the vibrational phase, independently of $J$ and of the jumps in $J$, as a Markov process. This multiplies $C(t)$ by $e^{-\gamma_vt}$ and a phase factor linear in $t$. With $\gamma_v=bn$,

$$\Gamma(n)=\frac{\sigma^2\theta}{n}+bn .$$

Setting $d\Gamma/dn=0$ gives

$$n_*=\sigma\sqrt{\theta/b},\qquad \Gamma(n_*)=2\sigma\sqrt{\theta b}.$$

Within the collapsed regime, the branch narrows with density below $n_*$, and above $n_*$ vibrational dephasing broadens it. At the minimum $\sigma\tau_E=\sigma\theta/n_*=\sqrt{\theta b}$. The minimum therefore lies in the collapsed regime of comment 9 if $7\theta b\ll1$. The product $\theta b=\gamma_v\tau_E$ is the dephasing accumulated during one energy correlation time, and it does not depend on density.

**11. Is 50 bar enough for oxygen?** Take a model gas of the O$_2$ kind at 300 K and 50 bar, with molecular mass 32 amu and odd $J$. The assumed parameters are $B=$ 1.4 cm$^{-1}$, $\Delta B=$ 0.016 cm$^{-1}$ and a cross section $s_E=$ 0.3 nm$^2$ for redrawing $J$. Vibrational dephasing is set to zero, and the density is that of an ideal gas, $n=P/k_BT$. With the mean relative speed $\bar v=\sqrt{16k_BT/\pi m}$ of two equal molecules,

$$\tau_E=\frac1{n\bar v s_E}=4.38\ \text{ps}.$$

The spread is $\sigma/2\pi c=$ 2.38 cm$^{-1}$, and $\sigma\tau_E=$ 1.97. This exceeds 1, so the premise of the collapsed formula is not met. The formula would give an HWHM of 4.69 cm$^{-1}$, which is more than the spread itself.

The closed expression for $\hat C$ in comment 9 does not need small $\sigma\tau_E$. Evaluated at $s=-i(\omega-\bar\omega)$ with the sum over odd $J$, it gives the CARS profile $|\hat C|^2$. Half the full width at half maximum, and the peak position, are:

| Density | $\sigma\tau_E$ | Peak offset (cm$^{-1}$) | Half width (cm$^{-1}$) | $\sigma^2\tau_E/2\pi c$ (cm$^{-1}$) |
|---|---|---|---|---|
| $n$ | 1.97 | −1.11 | 1.07 | 4.69 |
| $2n$ | 0.984 | −1.57 | 0.944 | 2.34 |

Doubling the density narrows the profile and moves its peak towards the mean offset of −2.38 cm$^{-1}$. The model branch at 50 bar is therefore on its way to collapse, but has not reached the $1/n$ law. For the leading correction $7\sigma^2\tau_E^2$ to fall to one tenth, $\tau_E$ would have to be 0.266 ps instead of 4.38 ps.